# Current Ratio and Ion Transit Time in a Child-Law Sheath: verification in Python

```python
"""
Result under test: in a collisionless Child-law sheath
    omega*eps0*V/(s*J) = (3/4)*omega*tau
V: sheath voltage, s: sheath width, J: ion current density,
omega: angular drive frequency, tau: ion flight time from edge to wall.
Ions start from rest at the edge, where the field is zero; no electrons inside.
Also tested: the effect of a finite entry speed, the capacitance eps0/s for
frozen ions, and a driven sheath whose electron edge sweeps its full width.
SI units are used inside; engineering units are printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid

e, eps0, kB = const.e, const.epsilon_0, const.k

# Chosen parameters of the example
mass_u = 40.0
M = mass_u * const.atomic_mass
V = 400.0                 # V
J = 10.0                  # A/m^2
freq = 13.56e6            # Hz
Te = 3.0                  # eV
pressure_mTorr = 3.0
T_gas = 400.0             # K
cross_section = 1e-18     # m^2, rough thermal-energy value; lower for fast ions
omega = 2 * np.pi * freq

# Derived formulas
v0 = np.sqrt(2 * e * V / M)
s = np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / M) * V**1.5 / J)
tau = 3 * s / v0
ratio = omega * eps0 * V / (s * J)


def poisson_sheath(entry_speed):
    """Integrate Poisson's equation from the edge until the drop equals V.
    Returns width, flight time and wall field."""
    length = np.sqrt(eps0 * v0 * V / J)
    eps = entry_speed / v0

    def rhs(x, y):
        speed = np.sqrt(eps**2 + max(y[0], 0.0))
        return [y[1], 1 / speed, 1 / speed]

    def wall(x, y):
        return y[0] - 1
    wall.terminal = True
    sol = solve_ivp(rhs, (0, 10), [0, 0, 0], method="DOP853",
                    events=wall, rtol=1e-10, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    end = sol.y_events[0][0]
    return (sol.t_events[0][0] * length, end[2] * length / v0,
            end[1] * V / length)


# Child sheath: a very small entry speed stands for a start from rest
s_num, tau_num, wall_field = poisson_sheath(1e-4 * v0)
factor_num = eps0 * V / (s_num * J * tau_num)
assert abs(s_num / s - 1) < 5e-4
assert abs(tau_num / tau - 1) < 5e-4
assert abs(factor_num - 0.75) < 3e-4
assert abs(wall_field * s_num / V - 4 / 3) < 5e-4


# Finite entry speed
def entry_factor(u):
    gain = np.sqrt(v0**2 + u**2) - u
    return 0.75 * (gain + 2 * u) / (gain + 3 * u)


u_bohm = np.sqrt(e * Te / M)
for u in (u_bohm, 0.5 * v0, 3 * v0):
    width, flight, _ = poisson_sheath(u)
    assert abs(eps0 * V / (width * J * flight) - entry_factor(u)) < 1e-6
s_bohm, tau_bohm, _ = poisson_sheath(u_bohm)
ratio_bohm = omega * eps0 * V / (s_bohm * J)
width, flight, _ = poisson_sheath(30 * v0)
factor_fast = eps0 * V / (width * J * flight)
assert abs(factor_fast - 0.5) < 0.01


# Frozen ions: move the electron edge and compare charge with voltage.
# x = s*z^3 removes the integrable edge singularity of the ion density.
def frozen_charge_voltage(edge_fraction):
    start = edge_fraction ** (1 / 3)

    def charge_density(z):
        return 4 / 9 * eps0 * V / s**2 * z**-2 * 3 * s * z**2 if z > 0 \
            else 4 / 3 * eps0 * V / s
    charge = quad(charge_density, start, 1)[0]
    voltage = quad(lambda z: charge_density(z) * s * (1 - z**3) / eps0,
                   start, 1)[0]
    return charge, voltage


q_full, v_full = frozen_charge_voltage(0.0)
q_less, v_less = frozen_charge_voltage(1e-4)
capacitance = (q_full - q_less) / (v_full - v_less)
assert abs(v_full / V - 1) < 1e-6
assert abs(capacitance * s / eps0 - 1) < 1e-3

# Driven sheath: the electron edge passes x at phase phi; the field there is
# (J0/(eps0*omega))*(cos(theta)-cos(phi)) while it is positive, otherwise zero.
phi = np.linspace(0, np.pi, 1501)
theta = (np.arange(2000) + 0.5) * np.pi / 2000
mean_shape = np.array([np.maximum(np.cos(theta) - np.cos(p), 0).mean()
                       for p in phi])
speed_shape = cumulative_trapezoid(mean_shape * np.sin(phi), phi, initial=0)
# sweep_time = J0/(omega*J), fixed by the demand that the mean voltage is V
sweep_time = np.sqrt(v0 * M * eps0 / (e * J * speed_shape[-1]))
speed = v0 * speed_shape / speed_shape[-1]
position = cumulative_trapezoid(sweep_time * np.sin(phi) * speed, phi,
                                initial=0)
s_rf = position[-1]
tau_rf = 2 * sweep_time
ratio_rf = omega * sweep_time
field_scale = J * sweep_time / eps0
mean_voltage = np.trapezoid(field_scale * mean_shape, position) \
    if hasattr(np, "trapezoid") else np.trapz(field_scale * mean_shape,
                                              position)
assert abs(mean_voltage / V - 1) < 1e-3
assert abs(sweep_time / tau - np.sqrt(2 / 3)) < 1e-3
assert abs(s_rf / s - 5 / 3 * np.sqrt(2 / 3)) < 2e-3

# Ion orbits in the time-dependent field. They start inside the sheath, where
# the mean-field speed equals the Bohm speed. At the drive frequency the mean
# impact energy depends strongly on this starting place.
phi_entry = np.interp(u_bohm, speed, phi)
x_entry = np.interp(phi_entry, phi, position)


def impacts(drive_omega, steps=8000, ions=180):
    """Impact energies (eV) and flight times for evenly spaced entry phases."""
    phase = 2 * np.pi * np.arange(ions) / ions
    x = np.full(ions, x_entry)
    v = np.full(ions, u_bohm)
    energy = np.full(ions, np.nan)
    arrival = np.full(ions, np.nan)
    dt = tau_rf / steps
    for k in range(4 * steps):
        edge_cos = np.interp(x, position, np.cos(phi))
        drive = np.cos(drive_omega * (k + 0.5) * dt + phase)
        v = v + e / M * field_scale * np.maximum(drive - edge_cos, 0) * dt
        x = x + v * dt
        hit = (x >= s_rf) & np.isnan(energy)
        energy[hit] = 0.5 * M * v[hit]**2 / e
        arrival[hit] = (k + 1) * dt
        if not np.isnan(energy).any():
            break
    assert not np.isnan(energy).any()
    return energy, arrival


energy_1, arrival_1 = impacts(omega)
energy_10, arrival_10 = impacts(10 * omega)
spread_1, spread_10 = np.ptp(energy_1), np.ptp(energy_10)
flight_expected = sweep_time * (1 + np.cos(phi_entry))
assert abs(energy_10.mean() / V - 1) < 0.05
assert abs(arrival_10.mean() / flight_expected - 1) < 0.05
assert spread_10 < 0.2 * spread_1

# Collisions, edge density and Debye length
gas_density = pressure_mTorr * 1e-3 * const.torr / (kB * T_gas)
free_path = 1 / (gas_density * cross_section)
n_edge = J / (e * u_bohm)
debye = np.sqrt(eps0 * Te / (e * n_edge))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Ion mass", mass_u, "u")
show("Sheath voltage V", V, "V")
show("Ion current density J", J / 10, "mA/cm2")
show("Drive frequency", freq / 1e6, "MHz")
show("Angular frequency omega", omega, "rad/s")
show("Electron temperature", Te, "eV")
show("Gas pressure", pressure_mTorr, "mTorr")
show("Gas temperature", T_gas, "K")
show("Rough ion-neutral cross-section, thermal energy", cross_section, "m2")
show("Ion wall speed v0", v0 / 1e3, "km/s")
show("Child sheath width s", s * 1e3, "mm")
show("Ion transit time tau", tau * 1e9, "ns")
show("Drive period", 1e9 / freq, "ns")
show("omega*tau", omega * tau)
show("Estimate omega*eps0*V/(s*J)", ratio)
show("(3/4)*omega*tau", 0.75 * omega * tau)
show("Estimated displacement current", ratio * J / 10, "mA/cm2")
show("Factor from numerical Poisson solution", factor_num, "", 5)
show("Wall field over mean field, numerical", wall_field * s_num / V, "", 5)
show("Frozen-ion capacitance times s/eps0", capacitance * s / eps0, "", 5)
show("Bohm speed", u_bohm / 1e3, "km/s")
show("Bohm entry: factor replacing 3/4", entry_factor(u_bohm))
show("Bohm entry: sheath width", s_bohm * 1e3, "mm")
show("Bohm entry: transit time", tau_bohm * 1e9, "ns")
show("Bohm entry: estimated current ratio", ratio_bohm)
show("Entry at 30*v0: factor replacing 3/4", factor_fast)
show("Driven sheath: full width", s_rf * 1e3, "mm")
show("Driven sheath: transit time", tau_rf * 1e9, "ns")
show("Driven sheath: current ratio J0/J", ratio_rf)
show("Driven sheath: J0/(J*omega*tau), Child tau", sweep_time / tau)
show("Driven ratio over Child estimate", ratio_rf / ratio)
show("Estimate with driven width in place of s",
     omega * eps0 * V / (s_rf * J))
show("Orbits: mean impact energy", energy_1.mean(), "eV")
show("Orbits: lowest impact energy", energy_1.min(), "eV")
show("Orbits: highest impact energy", energy_1.max(), "eV")
show("Orbits: full energy spread", spread_1, "eV")
show("Orbits at 10x frequency: mean energy", energy_10.mean(), "eV")
show("Orbits at 10x frequency: full spread", spread_10, "eV")
show("Orbits at 10x frequency: mean flight time",
     arrival_10.mean() * 1e9, "ns")
show("Flight time expected from mean field", flight_expected * 1e9, "ns")
show("Ion mean free path, thermal energy", free_path * 1e3, "mm")
show("Collision probability, Child width, upper estimate",
     100 * (1 - np.exp(-s / free_path)), "%", 3)
show("Collision probability, driven width, upper estimate",
     100 * (1 - np.exp(-s_rf / free_path)), "%", 3)
show("Plasma density at sheath edge", n_edge / 1e6, "cm^-3")
show("Debye length at sheath edge", debye * 1e3, "mm")
print("PASS")
```

It prints:

```
Ion mass: 40 u
Sheath voltage V: 400 V
Ion current density J: 1 mA/cm2
Drive frequency: 13.56 MHz
Angular frequency omega: 8.52e+07 rad/s
Electron temperature: 3 eV
Gas pressure: 3 mTorr
Gas temperature: 400 K
Rough ion-neutral cross-section, thermal energy: 1e-18 m2
Ion wall speed v0: 43.93 km/s
Child sheath width s: 2.63 mm
Ion transit time tau: 179.6 ns
Drive period: 73.75 ns
omega*tau: 15.3
Estimate omega*eps0*V/(s*J): 11.48
(3/4)*omega*tau: 11.48
Estimated displacement current: 11.48 mA/cm2
Factor from numerical Poisson solution: 0.74993
Wall field over mean field, numerical: 1.3335
Frozen-ion capacitance times s/eps0: 1
Bohm speed: 2.69 km/s
Bohm entry: factor replacing 3/4: 0.7092
Bohm entry: sheath width: 2.867 mm
Bohm entry: transit time: 174.2 ns
Bohm entry: estimated current ratio: 10.52
Entry at 30*v0: factor replacing 3/4: 0.5
Driven sheath: full width: 3.578 mm
Driven sheath: transit time: 293.3 ns
Driven sheath: current ratio J0/J: 12.49
Driven sheath: J0/(J*omega*tau), Child tau: 0.8165
Driven ratio over Child estimate: 1.089
Estimate with driven width in place of s: 8.433
Orbits: mean impact energy: 447.1 eV
Orbits: lowest impact energy: 316 eV
Orbits: highest impact energy: 490.2 eV
Orbits: full energy spread: 174.1 eV
Orbits at 10x frequency: mean energy: 396.8 eV
Orbits at 10x frequency: full spread: 17.51 eV
Orbits at 10x frequency: mean flight time: 194.5 ns
Flight time expected from mean field: 194.4 ns
Ion mean free path, thermal energy: 13.81 mm
Collision probability, Child width, upper estimate: 17.3 %
Collision probability, driven width, upper estimate: 22.8 %
Plasma density at sheath edge: 2.32e+10 cm^-3
Debye length at sheath edge: 0.08453 mm
PASS
```
